# Peak positions of the first two LO-phonon replicas of free excitons: a numerical check

```python
"""Result under test: thermal free excitons with kinetic energy E emit LO replicas
I_m(E) ~ sqrt(E) exp(-E/kT) W_m(E), with W_1 ~ E and W_2 ~ constant at small E,
so the peaks lie 3kT/2 (one phonon) and kT/2 (two phonons) above threshold.
W_m = probability of emitting a photon and m phonons, in arbitrary units.
Microscopic part: lengths in exciton radii a, energies in exciton binding energies
Ry, relative Hamiltonian H = -laplacian - 2/r, Froehlich vertex rho(q)/q with
rho(q) = exp(-i p_h q.r) - exp(i p_e q.r), p_h = m_h/M and p_e = m_e/M.
All bound and continuum intermediate states enter through Green functions."""
import numpy as np
import mpmath
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import spherical_jn, eval_legendre, ndtri

# Rough values typical of ZnO; energies in meV
m_e, m_h = 0.28, 0.59
binding, phonon, exciton_line = 60.0, 72.0, 3377.0
temperature = 20.0
k_boltz = const.k / const.e * 1e3
kT = k_boltz * temperature
total_mass = m_e + m_h
reduced_mass = m_e * m_h / total_mass
hole_part = m_h / total_mass
mass_ratio = reduced_mass / total_mass
phonon_ry = phonon / binding

step, size = 0.01, 1500
radius = step * np.arange(1, size + 1)
ground = 2 * radius * np.exp(-radius)      # r times the 1s radial function


def green_solve(l, energy, source):
    """Apply (H - energy)^(-1) in the partial wave l."""
    bands = np.full((3, size), -1 / step**2)
    bands[1] = 2 / step**2 + l * (l + 1) / radius**2 - 2 / radius - energy
    return solve_banded((1, 1), bands, source)


def contact_state(energy):
    """r times (H - energy)^(-1) delta(r), scaled to 1 at the origin."""
    source = np.zeros(size)
    source[0] = 1 / step**2
    return green_solve(0, energy, source)


def charge_wave(l, q, p_h):
    return (spherical_jn(l, p_h * q * radius)
            - (-1)**l * spherical_jn(l, (1 - p_h) * q * radius))


def one_phonon(energy, p_h):
    """W_1 at kinetic energy given in Ry."""
    momentum = np.sqrt(energy / (p_h * (1 - p_h)))
    contact = contact_state(-1 - phonon_ry + energy)
    overlap = step * np.sum(contact * charge_wave(0, momentum, p_h) * ground)
    return (overlap / momentum)**2


def pair_element(waves1, waves2, cosine, contact, middle_energy=None):
    """<contact| rho(q2) G rho(q1) |1s>; G = 1 if middle_energy is None."""
    total = 0.0
    for l, (wave1, wave2) in enumerate(zip(waves1, waves2)):
        ket = wave1 * ground
        if middle_energy is not None:
            ket = green_solve(l, middle_energy, ket)
        total += ((2 * l + 1) * (-1)**l * eval_legendre(l, cosine)
                  * step * np.sum(contact * wave2 * ket))
    return total


def two_phonon(energy, p_h, l_max=5):
    """W_2 and mean squared phonon momentum; q1 = K/2 + p, q2 = K/2 - p."""
    ratio = p_h * (1 - p_h)
    momentum = np.sqrt(energy / ratio)
    contact = contact_state(-1 - 2 * phonon_ry + energy)
    x_p, w_p = np.polynomial.legendre.leggauss(16)
    x_c, w_c = np.polynomial.legendre.leggauss(4)
    rate = square = 0.0
    for p, weight_p in zip(3 * (x_p + 1), 3 * w_p):
        for c, weight_c in zip((x_c + 1) / 2, w_c / 2):
            q1 = np.sqrt(momentum**2 / 4 + p**2 + momentum * p * c)
            q2 = np.sqrt(momentum**2 / 4 + p**2 - momentum * p * c)
            cosine = np.clip((momentum**2 / 4 - p**2) / (q1 * q2), -1, 1)
            waves1 = [charge_wave(l, q1, p_h) for l in range(l_max + 1)]
            waves2 = [charge_wave(l, q2, p_h) for l in range(l_max + 1)]
            base = -1 - phonon_ry + energy
            amplitude = (pair_element(waves1, waves2, cosine, contact,
                                      base - ratio * q2**2)
                         + pair_element(waves2, waves1, cosine, contact,
                                        base - ratio * q1**2)) / (q1 * q2)
            part = weight_p * weight_c * p**2 * amplitude**2
            rate += part
            square += part * (q1**2 + q2**2) / 2
    return rate, square / rate


# Contact function against its Whittaker form. The Coulomb cusp at the origin
# makes the finite-difference error first order: about one step, here 1 percent.
kappa = np.sqrt(1 + phonon_ry)
contact_one = contact_state(-kappa**2)
for r_test in (0.5, 1.0, 3.0):
    a_par = 1 - 1 / kappa
    exact = float(mpmath.gamma(a_par) * mpmath.exp(-kappa * r_test) * 2 * kappa
                  * r_test * mpmath.hyperu(a_par, 2, 2 * kappa * r_test))
    assert abs(contact_one[round(r_test / step) - 1] / exact - 1) < 0.02

# Partial-wave sum against the direct product of plane waves
qa, qb, cos_ab = 0.8, 0.6, -0.3


def plane_overlap(x, y):
    k = np.sqrt(x**2 * qa**2 + y**2 * qb**2 + 2 * x * y * qa * qb * cos_ab)
    return step * np.sum(contact_one * ground * spherical_jn(0, k * radius))


p_h, p_e = hole_part, 1 - hole_part
direct = (plane_overlap(p_h, p_h) + plane_overlap(p_e, p_e)
          - plane_overlap(p_h, -p_e) - plane_overlap(p_e, -p_h))
waves_a = [charge_wave(l, qa, p_h) for l in range(8)]
waves_b = [charge_wave(l, qb, p_h) for l in range(8)]
partial = pair_element(waves_a, waves_b, cos_ab, contact_one)
assert abs(partial / direct - 1) < 1e-3


# 1s form factor and the small-momentum limit of the 1s vertex
def form_factor(k):
    return step * np.sum(ground**2 * spherical_jn(0, k * radius))


for k_test in (0.3, 1.0, 2.5):
    assert abs(form_factor(k_test) - (1 + k_test**2 / 4)**-2) < 1e-4
q_small = 0.05
vertex = (form_factor(p_h * q_small) - form_factor(p_e * q_small)) / q_small
vertex_law = -(p_h - p_e) * q_small / 2
assert abs(vertex / vertex_law - 1) < 0.01

# Microscopic probabilities as functions of kinetic energy in meV
e_one = np.linspace(0.01, 18, 20)
w_one = np.array([one_phonon(e / binding, p_h) for e in e_one])
fit_one = np.polynomial.Polynomial.fit(e_one, w_one / e_one, 5)
assert np.max(np.abs(fit_one(e_one) * e_one / w_one - 1)) < 2e-3
e_two = np.array([0.0, 1.5, 4.0, 9.0, 18.0])
two_results = [two_phonon(e / binding, p_h) for e in e_two]
w_two = np.array([item[0] for item in two_results])
fit_two = np.polynomial.Polynomial.fit(e_two, w_two, 3)
assert np.max(np.abs(fit_two(e_two) / w_two - 1)) < 0.03
l_change = two_phonon(0.0, p_h, l_max=3)[0] / w_two[0] - 1
assert abs(l_change) < 0.03

slope_one = np.log(one_phonon(0.002, p_h) / one_phonon(0.001, p_h)) / np.log(2)
assert abs(slope_one - 1) < 0.02
assert w_two[0] > 0 and abs(w_two[1] / w_two[0] - 1) < 0.1
equal_one = one_phonon(0.01, 0.5)
equal_two = two_phonon(0.0, 0.5)[0]
assert equal_one < 1e-20 and equal_two > 0.1 * w_two[0]


def peak_and_area(rate, thermal):
    """Count excitons in momentum space up to E = 5 kT, then form the spectrum."""
    k = np.linspace(1e-4, 1, 20001) * np.sqrt(5 * thermal / (mass_ratio * binding))
    energy = mass_ratio * k**2 * binding
    spectrum = k**2 * rate(energy) * np.exp(-energy / thermal) / np.gradient(energy, k)
    return energy[np.argmax(spectrum)], np.sum(spectrum * np.gradient(energy))


def rate_one(energy):
    return energy * fit_one(energy)


cold = k_boltz * 0.5
cold_one, area_one = peak_and_area(rate_one, cold)
cold_two, area_two = peak_and_area(fit_two, cold)
assert abs(cold_one / cold - 1.5) < 0.02
assert abs(cold_two / cold - 0.5) < 0.02
warmer_ratio = (peak_and_area(rate_one, 2 * cold)[1]
                / peak_and_area(fit_two, 2 * cold)[1])
area_growth = warmer_ratio / (area_one / area_two)
assert abs(area_growth - 2) < 0.04

# Neglected effects: superpose ideal lines with displaced thresholds
axis = np.linspace(-5, 15, 4001)


def mixed_peak(power, offsets, weights=None):
    weights = np.ones(len(offsets)) if weights is None else weights
    total = np.zeros(len(axis))
    for offset, weight in zip(offsets, weights):
        e = np.clip(axis - offset, 0, None)
        total += weight * e**power * np.exp(-e / kT)
    return axis[np.argmax(total)]


ideal_one, ideal_two = 1.5 * kT, 0.5 * kT
assert abs(mixed_peak(1.5, [0.0]) - ideal_one) < 0.01
assert abs(mixed_peak(0.5, [0.0]) - ideal_two) < 0.01
b_gap, width, lo_split = 5.0, 1.0, 2.0
b_weight = np.exp(-b_gap / kT)
b_one = mixed_peak(1.5, [0.0, b_gap], [1.0, b_weight])
b_two = mixed_peak(0.5, [0.0, b_gap], [1.0, b_weight])
middle = (np.arange(1000) + 0.5) / 1000
gauss = ndtri(middle) * width / np.sqrt(8 * np.log(2))
wide_one, wide_two = mixed_peak(1.5, gauss), mixed_peak(0.5, gauss)
tilt = -lo_split * ((1 - middle**2) - 2 / 3)     # middle = cosine to the c axis
tilt_one, tilt_two = mixed_peak(1.5, tilt), mixed_peak(0.5, 2 * tilt)

hbar2_over_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e21   # meV nm^2
exciton_radius = np.sqrt(hbar2_over_2m / (reduced_mass * binding))
thermal_k = np.sqrt(ideal_one * total_mass / hbar2_over_2m)
phonon_q = np.sqrt(two_results[0][1]) / exciton_radius
lo_band, zone_edge = 8.0, 11.0
dispersion_shift = 2 * lo_band * np.sin(np.pi * phonon_q / (2 * zone_edge))**2
hc = const.h * const.c / const.e * 1e12          # meV nm
index = 2.2
photon_k = index * 2 * np.pi * (exciton_line - phonon) / hc
recoil = hbar2_over_2m * photon_k**2 / total_mass
frequency_shift = 1.5 * kT**2 * 3 / (exciton_line - phonon)
density = 1e15
wavelength_cm = 100 * const.h / np.sqrt(2 * np.pi * total_mass * const.m_e
                                        * const.k * temperature)
line_one = exciton_line - phonon + ideal_one
line_two = exciton_line - 2 * phonon + ideal_two

print(f"Electron, hole mass: {m_e:.2f}, {m_h:.2f} free-electron masses")
print(f"Total, reduced mass: {total_mass:.2f}, {reduced_mass:.3f} same unit")
print(f"Mass fractions p_e, p_h: {p_e:.3f}, {p_h:.3f}")
print(f"Binding, LO phonon, exciton line: {binding:.0f}, {phonon:.0f}, {exciton_line:.0f} meV")
print(f"Exciton radius: {exciton_radius:.2f} nm")
print(f"Temperature, kT: {temperature:.0f} K, {kT:.3f} meV")
print(f"Ideal peaks above threshold, 1LO, 2LO: {ideal_one:.3f}, {ideal_two:.3f} meV")
print(f"Ideal line 1LO: {line_one:.2f} meV = {hc / line_one:.2f} nm (vacuum)")
print(f"Ideal line 2LO: {line_two:.2f} meV = {hc / line_two:.2f} nm (vacuum)")
print(f"Ideal spacing of the two peaks: {line_one - line_two:.3f} meV")
print(f"Exciton K at the 1LO peak: {thermal_k:.3f} 1/nm; K a = {thermal_k * exciton_radius:.3f}")
print(f"1s vertex at q a = {q_small}: {vertex:.6f}, small-q law {vertex_law:.6f}")
print(f"Log slope of W_1 against E at small E: {slope_one:.4f}")
for e, w in zip(e_two, w_two):
    print(f"E = {e:4.1f} meV: W_2/W_2(0) = {w / w_two[0]:.4f}")
for e in e_two[1:]:
    print(f"E = {e:4.1f} meV: (W_1/E)/(its limit at E=0) = {fit_one(e) / fit_one(0.0):.4f}")
print(f"Change of W_2(0) with partial waves cut at l=3, not 5: {100 * l_change:.3f} %")
print(f"Equal masses: W_1 = {equal_one:.1e}, W_2(0)/ZnO-like W_2(0) = {equal_two / w_two[0]:.3f}")
print(f"Full model at 0.5 K, peaks/kT: {cold_one / cold:.4f}, {cold_two / cold:.4f}")
print(f"Growth of area ratio 1LO/2LO from 0.5 to 1 K: {area_growth:.4f}")
for t in (10, 20, 40):
    th = k_boltz * t
    full_one, full_two = peak_and_area(rate_one, th)[0], peak_and_area(fit_two, th)[0]
    print(f"Full model {t} K: {full_one:.3f}, {full_two:.3f} meV; /kT {full_one / th:.3f}, {full_two / th:.3f}")
print(f"B exciton {b_gap:.0f} meV higher, weight {b_weight:.3f}: peaks {b_one:.3f}, {b_two:.3f} meV")
print(f"Gaussian broadening {width:.0f} meV FWHM: peaks {wide_one:.3f}, {wide_two:.3f} meV")
print(f"LO energy varies {lo_split:.0f} meV with direction: peaks {tilt_one:.3f}, {tilt_two:.3f} meV")
print("  (measured from the threshold at the direction-averaged phonon energy)")
print(f"Rms phonon momentum in 2LO, within the integration cutoff: {phonon_q:.3f} 1/nm")
print(f"Assumed LO band width, zone edge: {lo_band:.0f} meV, {zone_edge:.0f} 1/nm")
print(f"2LO threshold shift if both phonons have this rms momentum: {dispersion_shift:.3f} meV")
print(f"Photon momentum (index {index}): {photon_k:.4f} 1/nm; recoil {recoil:.4f} meV")
print(f"1LO peak shift by a cubic photon frequency factor: {frequency_shift:.4f} meV")
print(f"Density {density:.0e} 1/cm3: n lambda^3 = {density * wavelength_cm**3:.4f}")
print("success")
```

It prints:

```
Electron, hole mass: 0.28, 0.59 free-electron masses
Total, reduced mass: 0.87, 0.190 same unit
Mass fractions p_e, p_h: 0.322, 0.678
Binding, LO phonon, exciton line: 60, 72, 3377 meV
Exciton radius: 1.83 nm
Temperature, kT: 20 K, 1.723 meV
Ideal peaks above threshold, 1LO, 2LO: 2.585, 0.862 meV
Ideal line 1LO: 3307.59 meV = 374.85 nm (vacuum)
Ideal line 2LO: 3233.86 meV = 383.39 nm (vacuum)
Ideal spacing of the two peaks: 73.723 meV
Exciton K at the 1LO peak: 0.243 1/nm; K a = 0.444
1s vertex at q a = 0.05: -0.008903, small-q law -0.008908
Log slope of W_1 against E at small E: 1.0019
E =  0.0 meV: W_2/W_2(0) = 1.0000
E =  1.5 meV: W_2/W_2(0) = 0.9829
E =  4.0 meV: W_2/W_2(0) = 0.9696
E =  9.0 meV: W_2/W_2(0) = 0.9648
E = 18.0 meV: W_2/W_2(0) = 1.0036
E =  1.5 meV: (W_1/E)/(its limit at E=0) = 1.0343
E =  4.0 meV: (W_1/E)/(its limit at E=0) = 1.0962
E =  9.0 meV: (W_1/E)/(its limit at E=0) = 1.2415
E = 18.0 meV: (W_1/E)/(its limit at E=0) = 1.6045
Change of W_2(0) with partial waves cut at l=3, not 5: -1.111 %
Equal masses: W_1 = 0.0e+00, W_2(0)/ZnO-like W_2(0) = 0.907
Full model at 0.5 K, peaks/kT: 1.5015, 0.4998
Growth of area ratio 1LO/2LO from 0.5 to 1 K: 2.0056
Full model 10 K: 1.318, 0.427 meV; /kT 1.530, 0.495
Full model 20 K: 2.693, 0.847 meV; /kT 1.563, 0.492
Full model 40 K: 5.647, 1.675 meV; /kT 1.638, 0.486
B exciton 5 meV higher, weight 0.055: peaks 2.585, 0.860 meV
Gaussian broadening 1 meV FWHM: peaks 2.655, 1.085 meV
LO energy varies 2 meV with direction: peaks 2.725, 1.395 meV
  (measured from the threshold at the direction-averaged phonon energy)
Rms phonon momentum in 2LO, within the integration cutoff: 1.240 1/nm
Assumed LO band width, zone edge: 8 meV, 11 1/nm
2LO threshold shift if both phonons have this rms momentum: 0.497 meV
Photon momentum (index 2.2): 0.0368 1/nm; recoil 0.0595 meV
1LO peak shift by a cubic photon frequency factor: 0.0040 meV
Density 1e+15 1/cm3: n lambda^3 = 0.0057
success
```
